# Why deuterium tracer and chemical diffusivities differ in a hydrogen lattice gas: a program that tests the result

```python
"""Chemical and tracer diffusivity of a lattice gas with site exclusion.

Result under test: atoms hop at rate w to each empty neighbour site, spacing a.
  chemical diffusivity  D_chem = w a^2 at every filling theta
  tracer diffusivity    D_tr <= r (1-theta) w a^2 / (1 + 4 theta r / (kappa s))
with s = 1 + r (1-theta), r = tracer jump rate / w, kappa = 4/R - 2, and
R = resistance between the sites at +a and -a on a lattice of unit resistors.
The bound is exact to first order near theta = 0 and theta = 1.
Tests use w = a = 1. The example is a model film with chosen parameters.
"""
from itertools import product, combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive

rng = np.random.default_rng(7)


def neighbours(size, dim):
    """Lists of neighbour indices, ordered +x, -x, +y, -y, ..."""
    coords = list(product(range(size), repeat=dim))
    index = {c: i for i, c in enumerate(coords)}
    table = []
    for axis in range(dim):
        for sign in (1, -1):
            row = []
            for c in coords:
                d = list(c)
                d[axis] = (d[axis] + sign) % size
                row.append(index[tuple(d)])
            table.append(row)
    return table


def displacement_rate(prob, moves):
    """Half the growth rate of the mean square displacement (exact)."""
    start, end, rate, dx = (np.array(v) for v in zip(*moves))
    n = len(prob)
    gen, velocity = np.zeros((n, n)), np.zeros(n)
    np.add.at(gen, (start, end), rate)
    np.add.at(gen, (start, start), -rate)
    np.add.at(velocity, start, rate * dx)
    phi = np.linalg.lstsq(gen, -velocity, rcond=1e-11)[0]
    assert np.allclose(gen @ phi, -velocity, atol=1e-8)
    jump = dx + phi[end] - phi[start]
    return 0.5 * np.sum(prob[start] * rate * jump**2)


def tracer_exact(states, prob, size, dim, ratio=1.0):
    """Tagged atom at site 0; states are bit masks of the other atoms."""
    table = neighbours(size, dim)
    total = size**dim
    lookup = {s: i for i, s in enumerate(states)}
    moves = []
    for i, s in enumerate(states):
        for k, step in enumerate(table):
            if not (s >> step[0]) & 1:
                new = sum(((s >> step[x]) & 1) << x for x in range(total))
                dx = (1.0, -1.0)[k] if k < 2 else 0.0
                moves.append((i, lookup[new], ratio, dx))
            if k % 2 == 0:
                for x in range(1, total):
                    y = step[x]
                    if y and ((s >> x) ^ (s >> y)) & 1:
                        new = s ^ (1 << x) ^ (1 << y)
                        moves.append((i, lookup[new], 1.0, 0.0))
    return displacement_rate(np.asarray(prob, float), moves)


def torus_resistance(size, dim):
    k = 2 * np.pi * np.arange(size) / size
    grids = np.meshgrid(*([k] * dim), indexing="ij")
    den = sum(1 - np.cos(g) for g in grids).ravel()
    num = (1 - np.cos(2 * grids[0])).ravel()
    return np.sum(num[1:] / den[1:]) / size**dim


def tracer_formula(theta, resistance, ratio=1.0):
    kappa = 4 / resistance - 2
    s = 1 + ratio * (1 - theta)
    return ratio * (1 - theta) / (1 + 4 * theta * ratio / (kappa * s))


# --- At equal jump rates, total filling obeys one-atom diffusion ---
def isotope_generator(n, ratio):
    """Ring of n sites; 0 = empty, 1 = H, 2 = D."""
    confs = list(product(range(3), repeat=n))
    index = {c: i for i, c in enumerate(confs)}
    gen = np.zeros((len(confs), len(confs)))
    for i, c in enumerate(confs):
        for p in range(n):
            for q in ((p + 1) % n, (p - 1) % n):
                if c[p] and not c[q]:
                    d = list(c)
                    d[p], d[q] = 0, c[p]
                    rate = 1.0 if c[p] == 1 else ratio
                    gen[i, index[tuple(d)]] += rate
                    gen[i, i] -= rate
    return np.array(confs), index, gen


ring, t_test = 5, 0.4
eye = np.eye(ring)
walker = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
walk = expm(walker * t_test)
closure_error = {}
for ratio in (1.0, 0.5):
    confs, index, gen = isotope_generator(ring, ratio)
    prop = expm(gen * t_test)
    errors = []
    for c in ((1, 0, 0, 0, 0), (1, 2, 0, 0, 0), (2, 1, 0, 1, 0), (1, 2, 2, 1, 0)):
        filled = prop[index[c]] @ (confs > 0)
        errors.append(np.max(np.abs(filled - walk @ (np.array(c) > 0))))
    closure_error[ratio] = max(errors)
    if ratio == 1.0:
        def mean_deuterium(share, theta=0.6):
            p = np.ones(1)
            for c in share:
                p = np.kron(p, [1 - theta, theta * (1 - c), theta * c])
            return p @ prop @ (confs == 2)
        share = np.array([0.9, 0.7, 0.2, 0.0, 0.4])
        parts = sum(c * mean_deuterium(e) for c, e in zip(share, eye))
        assert np.allclose(mean_deuterium(share), parts, atol=1e-11)
assert closure_error[1.0] < 1e-11
assert closure_error[0.5] > 1e-2


# --- Collective diffusivity on a 3 x 3 torus, with site energies / kT ---
def collective(energies, theta):
    table = neighbours(3, 2)
    occ = lambda lam: 1 / (1 + np.exp(energies) / lam)
    lam = brentq(lambda v: occ(v).mean() - theta, 1e-6, 1e6, xtol=1e-13)
    n = occ(lam)
    bits = (np.arange(512)[:, None] >> np.arange(9)) & 1
    prob = np.prod(np.where(bits == 1, n, 1 - n), axis=1)
    moves = []
    for s in range(512):
        for k, step in enumerate(table):
            dx = (1.0, -1.0)[k] if k < 2 else 0.0
            for x in range(9):
                if bits[s, x] and not bits[s, step[x]]:
                    new = s ^ (1 << x) ^ (1 << step[x])
                    moves.append((s, new, np.exp(energies[x]), dx))
    spread = np.sum(n * (1 - n))
    estimate = lam * np.sum((1 - n) * (1 - n[table[0]])) / spread
    return displacement_rate(prob, moves) / spread, estimate


chem = {th: collective(np.zeros(9), th)[0] for th in (0.2, 0.5, 0.8)}
assert all(abs(d - 1) < 1e-8 for d in chem.values())
rough_sites = rng.permutation(np.linspace(-1.5, 1.5, 9))
low_exact, low_est = collective(rough_sites, 0.1)
mid_exact, mid_est = collective(rough_sites, 0.5)
for exact, est in ((low_exact, low_est), (mid_exact, mid_est)):
    assert 0.7 * est < exact < est * (1 + 1e-9)
assert mid_exact > 1.2 * low_exact

# --- Tracer: exact small clusters against the formula ---
r33 = torus_resistance(3, 2)
masks = [m << 1 for m in range(256)]
count = np.array([bin(m).count("1") for m in masks])
cluster = {}
for ratio in (1.0, 0.5):
    for th in (0.2, 0.5, 0.8):
        p = th**count * (1 - th)**(8 - count)
        exact = tracer_exact(masks, p, 3, 2, ratio)
        bound = tracer_formula(th, r33, ratio)
        assert 0.9 * bound < exact < bound + 1e-9
        assert exact < ratio * (1 - th)
        cluster[ratio, th] = exact
assert cluster[1.0, 0.2] > cluster[1.0, 0.5] > cluster[1.0, 0.8]

others = 5**3 - 1
kappa5 = 4 / torus_resistance(5, 3) - 2
flat = np.full(others, 1 / others)
full = (1 << (others + 1)) - 2
one_vacancy = [full ^ (1 << x) for x in range(1, others + 1)]
one_atom = [1 << x for x in range(1, others + 1)]
f_vacancy = others * tracer_exact(one_vacancy, flat, 5, 3)
slope_dilute = others * (tracer_exact(one_atom, flat, 5, 3) - 1)
assert abs(f_vacancy - 1 / (1 + 4 / kappa5)) < 1e-7
assert abs(slope_dilute + 1 + 2 / kappa5) < 1e-7

# Single file: ring of M sites with N atoms in all
single_file = {}
for m_sites, n_atoms in ((6, 3), (10, 5)):
    st = [sum(1 << x for x in c)
          for c in combinations(range(1, m_sites), n_atoms - 1)]
    d = tracer_exact(st, np.full(len(st), 1 / len(st)), m_sites, 1)
    assert abs(d - (m_sites - n_atoms) / (n_atoms * (m_sites - 1))) < 1e-8
    single_file[m_sites] = d

# --- Infinite cubic lattice resistance, by two roads ---
R = quad(lambda t: ive(0, t)**2 * (ive(0, t) - ive(2, t)), 0, np.inf,
         limit=300)[0]
assert abs(R - torus_resistance(64, 3)) < 1e-4
kappa = 4 / R - 2


# --- Monte Carlo on a cubic lattice, every atom serving as a tracer ---
def monte_carlo(theta, size=8, copies=400, times=(2.0, 7.0)):
    table = np.array(neighbours(size, 3))
    total = size**3
    atoms = round(theta * total)
    base = np.full(total, -1)
    base[:atoms] = np.arange(atoms)
    occ = rng.permuted(np.tile(base, (copies, 1)), axis=1)
    disp = np.zeros((copies, atoms, 3))
    rows = np.arange(copies)
    marks, done = [], 0
    for t in times:
        goal = round(6 * total * t)
        while done < goal:
            block = min(1000, goal - done)
            sites = rng.integers(total, size=(block, copies))
            dirs = rng.integers(6, size=(block, copies))
            targets = table[dirs, sites]
            for x, k, y in zip(sites, dirs, targets):
                atom = occ[rows, x]
                ok = np.flatnonzero((atom >= 0) & (occ[rows, y] < 0))
                atom, x, y, k = atom[ok], x[ok], y[ok], k[ok]
                occ[ok, y] = atom
                occ[ok, x] = -1
                disp[ok, atom, k // 2] += 1 - 2 * (k % 2)
            done += block
        marks.append(np.mean(np.sum(disp**2, axis=2), axis=1))
    d = (marks[1] - marks[0]) / (6 * (times[1] - times[0]))
    return d.mean(), d.std(ddof=1) / np.sqrt(copies)


mc = {th: monte_carlo(th) for th in (0.5, 0.8)}
for th, (d, err) in mc.items():
    assert abs(d / tracer_formula(th, R) - 1) < 0.02 + 3 * err / d
    assert d + 3 * err < 1 - th

# --- Film: one face held at fixed filling, the other blocked ---
odd = 2 * np.arange(200) + 1


def uptake(x):  # x = D t / L^2
    modes = 8 / (np.pi * odd)**2
    return 1 - np.sum(modes * np.exp(-(odd * np.pi / 2)**2 * x))


def lattice_half(n):
    """Half-uptake D t / L^2 of n planes next to a reservoir plane."""
    diagonal = np.full(n, -2.0)
    diagonal[-1] = -1
    ev, vec = eigh_tridiagonal(diagonal, np.ones(n - 1))
    weight = vec.sum(axis=0)**2 / n
    return brentq(lambda x: np.sum(weight * np.exp(ev * x * n**2)) - 0.5,
                  0.01, 1)


half = brentq(lambda x: uptake(x) - 0.5, 0.01, 1)
planes = 200
half_lattice = lattice_half(planes)
# The end planes sit half a spacing off the continuum faces, so the lattice
# value is shifted by about 2/planes; extrapolation removes that order.
half_limit = 2 * half_lattice - lattice_half(planes // 2)
assert abs(half_limit / half - 1) < 5e-4
assert abs(half_lattice / half - 1) < 0.011

# --- Worked example ---
a_nm, attempt, barrier, temp = 0.5, 1e13, 1.5, 673.15
film_nm, theta = a_nm * planes, 0.5
kT = const.k * temp / const.e
w = attempt * np.exp(-barrier / kT)
D0 = w * (a_nm * 1e-7)**2
rel = tracer_formula(theta, R)
Dtr = rel * D0
L_cm = film_nm * 1e-7
t_chem, t_tr = half * L_cm**2 / D0, half * L_cm**2 / Dtr

# Neglected: slower deuterium jumps, one harmonic mode lost at the saddle
wavenumber = 2000.0
x_h = const.h * const.c * 100 * wavenumber / (2 * const.k * temp)
x_d = x_h * np.sqrt(const.m_p / const.physical_constants["deuteron mass"][0])
isotope = np.sinh(x_d) / np.sinh(x_h)
levels = np.arange(200) + 0.5
q_h, q_d = (np.sum(np.exp(-2 * x * levels)) for x in (x_h, x_d))
assert abs(isotope - q_h / q_d) < 1e-10
rel_iso = tracer_formula(theta, R, isotope)

# Neglected: Gaussian spread of site energies (mean-field upper bound)
sigma = 0.05
nodes, gw = np.polynomial.hermite_e.hermegauss(60)
gw = gw / gw.sum()


def spread_estimate(th):
    occ = lambda lam: 1 / (1 + np.exp(sigma / kT * nodes) / lam)
    lam = brentq(lambda v: gw @ occ(v) - th, 1e-8, 1e8, xtol=1e-13)
    n = occ(lam)
    return lam * (1 - th)**2 / (gw @ (n * (1 - n)))


# Neglected: neighbour repulsion, first order, at half filling
def thermo_factor(coupling, z):
    return 1 + z * coupling / 4


bits = (np.arange(512)[:, None] >> np.arange(9)) & 1
tab = neighbours(3, 2)
pairs = np.sum(bits * bits[:, tab[0]] + bits * bits[:, tab[2]], axis=1)
number = bits.sum(axis=1)
K = 0.02
boltz = np.exp(-K * pairs + 2 * K * number)
boltz /= boltz.sum()
mean_n = boltz @ number
assert abs(mean_n - 4.5) < 1e-9
variance = boltz @ (number - mean_n)**2
assert abs(9 / 4 / variance - thermo_factor(K, 4)) < 5e-4
repulsion = 0.01

print("INPUTS (rough or chosen)")
print(f"site spacing {a_nm} nm, film {film_nm:.0f} nm, filling {theta}")
print(f"attempt rate {attempt:.0e} 1/s, barrier {barrier} eV")
print(f"temperature {temp} K, kT = {kT:.5f} eV")
print(f"site density {1 / (a_nm * 1e-7)**3:.2e} cm^-3")
print(f"hydrogen density {theta / (a_nm * 1e-7)**3:.2e} cm^-3")
print("TESTS (diffusivities in units of w a^2)")
print(f"total-filling error, equal rates: {closure_error[1.0]:.1e}")
print(f"total-filling departure from H-rate diffusion, D rate halved: {closure_error[0.5]:.4f}")
for th, d in chem.items():
    print(f"3x3 cluster, filling {th}: chemical {d:.6f},"
          f" tracer {cluster[1.0, th]:.4f},"
          f" bound {tracer_formula(th, r33):.4f}")
for m_sites, d in single_file.items():
    print(f"half-filled ring of {m_sites} sites: tracer {d:.4f}")
for th, (d, err) in mc.items():
    print(f"cubic Monte Carlo, filling {th}: tracer {d:.4f} +- {err:.4f},"
          f" formula {tracer_formula(th, R):.4f}")
print(f"disordered cluster, one arrangement, exact chemical, filling 0.1: {low_exact:.3f}")
print(f"disordered cluster, one arrangement, exact chemical, filling 0.5: {mid_exact:.3f}")
print(f"same, mean-field estimates: {low_est:.3f} and {mid_est:.3f}")
print("CUBIC LATTICE (f and D_tr at each filling are upper bounds)")
print(f"resistance R = {R:.6f} (unit resistors), kappa = {kappa:.4f}")
print(f"correlation factor f near full filling = {1 / (1 + 4 / kappa):.4f}")
for th in (0.1, 0.3, 0.5, 0.7, 0.9):
    d = tracer_formula(th, R)
    print(f"filling {th}: f = {d / (1 - th):.4f}, D_tr/D0 = {d:.4f}")
print("FILM")
print(f"jump rate w = {w:.2f} 1/s per direction")
print(f"chemical diffusivity = {D0:.3e} cm^2/s")
print(f"tracer diffusivity, upper bound = {Dtr:.3e} cm^2/s")
print(f"ratio chemical/tracer, lower bound = {1 / rel:.3f}")
print(f"half-time coefficient c = {half:.5f} (continuum series)")
print(f"same from lattice films, extrapolated = {half_limit:.5f}")
print(f"end shift of the {planes}-plane film ="
      f" {100 * (half_lattice / half - 1):.2f} percent")
print(f"half time, pressure step = {t_chem:.1f} s")
print(f"half time, H-to-D swap, lower bound = {t_tr:.1f} s")
print("NEGLECTED EFFECTS")
print(f"lost mode {wavenumber:.0f} cm^-1: D/H jump-rate ratio {isotope:.3f}")
print(f"with it, from the bound: D_tr/D0 = {rel_iso:.4f}, chemical/tracer = {1/rel_iso:.2f}")
s1, s5 = spread_estimate(0.1), spread_estimate(0.5)
print(f"site spread {sigma} eV: upper bound on D_chem/D0 at filling 0.1 = {s1:.3f}")
print(f"same at filling 0.5 = {s5:.3f}, ratio of the bounds {s5 / s1:.2f}")
print(f"repulsion {repulsion} eV, first order: thermodynamic factor multiplied by"
      f" {thermo_factor(repulsion / kT, 6):.3f}")
print(f"surface exchange must greatly exceed D0/L = {D0 / L_cm:.2e} cm/s")
print("no test failed")
```

It prints:

```
INPUTS (rough or chosen)
site spacing 0.5 nm, film 100 nm, filling 0.5
attempt rate 1e+13 1/s, barrier 1.5 eV
temperature 673.15 K, kT = 0.05801 eV
site density 8.00e+21 cm^-3
hydrogen density 4.00e+21 cm^-3
TESTS (diffusivities in units of w a^2)
total-filling error, equal rates: 2.2e-16
total-filling departure from H-rate diffusion, D rate halved: 0.1126
3x3 cluster, filling 0.2: chemical 1.000000, tracer 0.7517, bound 0.7522
3x3 cluster, filling 0.5: chemical 1.000000, tracer 0.4186, bound 0.4200
3x3 cluster, filling 0.8: chemical 1.000000, tracer 0.1442, bound 0.1448
half-filled ring of 6 sites: tracer 0.2000
half-filled ring of 10 sites: tracer 0.1111
cubic Monte Carlo, filling 0.5: tracer 0.4221 +- 0.0016, formula 0.4248
cubic Monte Carlo, filling 0.8: tracer 0.1465 +- 0.0005, formula 0.1477
disordered cluster, one arrangement, exact chemical, filling 0.1: 0.742
disordered cluster, one arrangement, exact chemical, filling 0.5: 1.130
same, mean-field estimates: 0.757 and 1.237
CUBIC LATTICE (f and D_tr at each filling are upper bounds)
resistance R = 0.419683 (unit resistors), kappa = 7.5310
correlation factor f near full filling = 0.6531
filling 0.1: f = 0.9728, D_tr/D0 = 0.8755
filling 0.3: f = 0.9143, D_tr/D0 = 0.6400
filling 0.5: f = 0.8496, D_tr/D0 = 0.4248
filling 0.7: f = 0.7776, D_tr/D0 = 0.2333
filling 0.9: f = 0.6971, D_tr/D0 = 0.0697
FILM
jump rate w = 58.85 1/s per direction
chemical diffusivity = 1.471e-13 cm^2/s
tracer diffusivity, upper bound = 6.249e-14 cm^2/s
ratio chemical/tracer, lower bound = 2.354
half-time coefficient c = 0.19673 (continuum series)
same from lattice films, extrapolated = 0.19673
end shift of the 200-plane film = 1.01 percent
half time, pressure step = 133.7 s
half time, H-to-D swap, lower bound = 314.8 s
NEGLECTED EFFECTS
lost mode 2000 cm^-1: D/H jump-rate ratio 0.516
with it, from the bound: D_tr/D0 = 0.2327, chemical/tracer = 4.30
site spread 0.05 eV: upper bound on D_chem/D0 at filling 0.1 = 0.813
same at filling 0.5 = 1.162, ratio of the bounds 1.43
repulsion 0.01 eV, first order: thermodynamic factor multiplied by 1.259
surface exchange must greatly exceed D0/L = 1.47e-08 cm/s
no test failed
```
